# Critical Temperature of a Square Lattice Gas: Mean Field and Exact: a program that tests the result

```python
"""
Result under test: a square lattice gas with nearest-neighbour attraction w
has its critical point at kT = w in mean-field theory, but exactly at
kT = w/(2 ln(1+sqrt 2)) = 0.567 w.
Symbols: n = 0,1 occupation; s = 2n-1 spin; theta = mean coverage;
mu = chemical potential; K = w/(4kT) Ising coupling over kT;
K* = dual coupling, tanh K* = exp(-2K); L = sites round a ring;
eps(q) = fermion mode energy of the transfer matrix.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import gammaln


def occupations(L):
    return ((np.arange(2**L)[:, None] >> np.arange(L)) & 1).astype(float)


def top_log(matrix):
    last = len(matrix) - 1
    return np.log(eigh(matrix, eigvals_only=True,
                       subset_by_index=[last, last])[0])


def sector_logs(K, L, K_diag=0.0, twist=1.0):
    """Largest log eigenvalue, even and odd under reversal of all spins."""
    s = 2 * occupations(L) - 1
    signs = np.ones(L)
    signs[-1] = twist
    row = K * (s * np.roll(s, -1, axis=1)) @ signs
    expo = K * s @ s.T + 0.5 * (row[:, None] + row[None, :])
    if K_diag:
        expo += K_diag * s @ (np.roll(s, 1, axis=1)
                              + np.roll(s, -1, axis=1)).T
    shift = expo.max()
    V = np.exp(expo - shift)
    half = len(V) // 2
    A, B = V[:half, :half], V[:half, ::-1][:, :half]
    return shift + top_log(A + B), shift + top_log(A - B)


def gas_log(w_over_kT, L):
    """Largest log eigenvalue built from occupations, at mu = -2w."""
    n = occupations(L)
    row = w_over_kT * ((n * np.roll(n, -1, axis=1)).sum(1) - 2 * n.sum(1))
    return top_log(np.exp(w_over_kT * n @ n.T
                          + 0.5 * (row[:, None] + row[None, :])))


def dual(K):
    return -0.5 * np.log(np.tanh(K))


def eps(q, K):
    c = np.cosh(2 * K) / np.tanh(2 * K) - np.cos(q)
    return np.arccosh(np.maximum(c, 1.0))


def fermion_logs(K, L):
    """Even and odd periodic sectors, then the ring with one reversed bond."""
    base = 0.5 * L * np.log(2 * np.sinh(2 * K))
    anti = (2 * np.arange(L) + 1) * np.pi / L
    peri = 2 * np.arange(1, L) * np.pi / L
    rest = base + 0.5 * eps(peri, K).sum()
    return (base + 0.5 * eps(anti, K).sum(),
            rest + K - dual(K), rest + dual(K) - K)


# Mapping and fermion solution against direct diagonalization
for K in (0.25, 0.42, 0.47, 0.65):
    even, odd = sector_logs(K, 8)
    twisted = sector_logs(K, 8, twist=-1.0)[0]
    assert np.allclose((even, odd, twisted), fermion_logs(K, 8), atol=1e-8)
    assert abs(gas_log(4 * K, 8) - (even - 2 * K * 8)) < 1e-8

# Large-ring limits of inverse correlation length and boundary free energy
for K in (0.35, 0.55):
    even, odd, twisted = fermion_logs(K, 400)
    assert abs((even - odd) - max(0, 2 * (dual(K) - K))) < 1e-8
    assert abs((even - twisted) - max(0, 2 * (K - dual(K)))) < 1e-8

# Zeros of the partition polynomial on a 4 x 4 torus
n16 = occupations(16)
s16 = (2 * n16 - 1).reshape(-1, 4, 4)
bonds = (s16 * (np.roll(s16, 1, 1) + np.roll(s16, 1, 2))).sum((1, 2))
max_zero_error = 0.0
for K in (0.2, 0.4):
    poly = np.bincount(n16.sum(1).astype(int), weights=np.exp(K * bonds))
    zeros = np.roots(poly / poly.max())
    max_zero_error = max(max_zero_error, np.abs(np.abs(zeros) - 1).max())
assert max_zero_error < 1e-6

# Mean-field critical point from the variational function; t = kT/w
theta = np.linspace(0.001, 0.999, 9981)


def mean_field_potential(t):
    entropy = theta * np.log(theta) + (1 - theta) * np.log(1 - theta)
    return -2 * theta**2 + 2 * theta + t * entropy


def mean_field_order(t):
    return abs(2 * theta[np.argmin(mean_field_potential(t))] - 1)


assert mean_field_order(0.99) > 0.1 and mean_field_order(1.01) < 1e-3
for t in (0.5, 0.8, 1.2):
    assert mean_field_potential(t).min() > -t * gas_log(1 / t, 8) / 8

# Same total attraction shared equally by all pairs: no local correlation
N = 4000
count = np.arange(N + 1)


def equal_coupling_peak(t):
    logp = (gammaln(N + 1) - gammaln(count + 1) - gammaln(N - count + 1)
            + (2 * count**2 / N - 2 * count) / t)
    return abs(2 * count[np.argmax(logp)] / N - 1)


assert equal_coupling_peak(0.98) > 0.15 and equal_coupling_peak(1.02) < 0.01

# Exact critical point, and a location of it that uses no fermion formula
t_exact = 1 / (2 * np.log(1 + np.sqrt(2)))
K_c = brentq(lambda K: K - dual(K), 0.2, 0.8)
assert abs(1 / (4 * K_c) - t_exact) < 1e-9


def gap_difference(t, ratio):
    K = 1 / (4 * t)
    gaps = []
    for L in (8, 10):
        even, odd = sector_logs(K, L, K_diag=ratio * K)
        gaps.append(L * (even - odd))
    return gaps[1] - gaps[0]


t_cross = brentq(gap_difference, 0.5, 0.7, args=(0.0,), xtol=1e-6)
assert abs(t_cross - t_exact) < 0.005

# Neighbour correlation at criticality by differentiating the diagonalization
d = 1e-4
corr_c = (sector_logs(K_c + d, 8)[0] - sector_logs(K_c - d, 8)[0]) / (32 * d)
assert abs(corr_c - 1 / np.sqrt(2)) < 1e-5

# Worked example: energies in eV, lengths in nm
k_eV = const.k / const.e
w, spacing, T = 0.050, 0.5, 200 + const.zero_Celsius
kT = k_eV * T
T_mf, T_ex = w / k_eV, t_exact * w / k_eV
assert T_ex < T < T_mf
K_T = w / (4 * kT)
m = brentq(lambda x: x - np.tanh(w * x / kT), 0.05, 1)
assert abs(mean_field_order(kT / w) - m) < 1e-3
inverse_xi = 2 * (dual(K_T) - K_T)
even, odd = sector_logs(K_T, 10)
assert abs(even - odd - inverse_xi) < 0.01


def bulk_log(K):
    return (0.5 * np.log(2 * np.sinh(2 * K))
            + quad(eps, 0, np.pi, args=(K,))[0] / (2 * np.pi))


corr_T = (bulk_log(K_T + d) - bulk_log(K_T - d)) / (4 * d)
corr_ring = (sector_logs(K_T + d, 10)[0]
             - sector_logs(K_T - d, 10)[0]) / (40 * d)
assert abs(corr_T - corr_ring) < 0.005
T_cold = 300.0
K_cold = w / (4 * k_eV * T_cold)
edge = 2 * k_eV * T_cold * (K_cold - dual(K_cold))
assert edge > 0

# Neglected diagonal attraction, by crossing of scaled gaps
ratio = 0.10
T_diag = brentq(gap_difference, 0.5, 0.9, args=(ratio,), xtol=1e-6) * w / k_eV
ratio_flip = brentq(lambda r: gap_difference(kT / w, r), 0.05, 0.6, xtol=1e-5)

# Neglected dipole repulsion beyond nearest neighbours, without image dipoles:
# mean-field estimate for separation into two uniform phases only; within the
# same theory a striped pattern sets in at a slightly higher temperature
debye = 1e-21 / const.c
dipole = 1.0
u_dip = ((dipole * debye)**2 / (4 * np.pi * const.epsilon_0
         * (spacing * 1e-9)**3) / const.e)


def dipole_sum(R):
    x = np.arange(-R, R + 1)
    r2 = (x[:, None]**2 + x[None, :]**2).astype(float)
    inside = (r2 > 0) & (r2 <= R * R)
    return (r2[inside]**-1.5).sum() + 2 * np.pi / R


assert abs(dipole_sum(200) - dipole_sum(120)) < 0.005
tail = dipole_sum(200) - 4
T_dip = (4 * w - tail * u_dip) / (4 * k_eV)

# Neglected Gaussian spread of site energies, mean-field estimate only: in an
# infinite two-dimensional layer fixed random site energies of any strength
# remove true coexistence
spread = 0.030
x, weight = np.polynomial.hermite_e.hermegauss(40)
weight = weight / weight.sum()
kT_dis = brentq(lambda e: e - w * (weight / np.cosh(spread * x / (2 * e))**2
                                   ).sum(), 0.5 * w, 1.1 * w)


def disordered_order(e):
    cover = 0.9
    for _ in range(3000):
        cover = (weight / (1 + np.exp(-(4 * w * cover - 2 * w
                                         + spread * x) / e))).sum()
    return abs(2 * cover - 1)


assert disordered_order(0.97 * kT_dis) > 0.1
assert disordered_order(1.03 * kT_dis) < 1e-3

# Limited hopping during the purge
attempt, barrier, purge = 1e13, 0.90, 5.0
hops_free = attempt * purge * np.exp(-barrier / kT)
hops_bound = hops_free * np.exp(-2 * w / kT)
reach_free, reach_bound = spacing * np.sqrt([hops_free, hops_bound])

print(f"mean-field order 2theta-1 at kT/w=0.99: {mean_field_order(.99):.3f}")
print(f"mean-field order 2theta-1 at kT/w=1.01: {mean_field_order(1.01):.3f}")
print(f"equal-coupling order at kT/w=0.98: {equal_coupling_peak(.98):.3f}")
print(f"equal-coupling order at kT/w=1.02: {equal_coupling_peak(1.02):.3f}")
print(f"exact critical coupling K: {K_c:.5f}")
print(f"exact critical kT/w: {t_exact:.5f}")
print(f"mean-field over exact critical temperature: {1 / t_exact:.4f}")
print(f"critical kT/w from gap crossing, L=8,10: {t_cross:.5f}")
print(f"largest distance of zeros from unit circle: {max_zero_error:.1e}")
print(f"critical neighbour correlation <ss'>: {corr_c:.5f}")
print(f"critical filled-neighbour probability: {(1 + corr_c) / 2:.4f}")
print(f"attraction w: {1000 * w:.1f} meV")
print(f"site spacing: {spacing:.2f} nm")
print(f"process temperature: {T:.2f} K")
print(f"process kT: {1000 * kT:.3f} meV")
print(f"process kT/w: {kT / w:.4f}")
print(f"mean-field critical temperature: {T_mf:.1f} K")
print(f"exact critical temperature: {T_ex:.1f} K")
print(f"exact critical temperature: {T_ex - const.zero_Celsius:.1f} deg C")
print(f"mean-field m at process temperature: {m:.4f}")
print(f"mean-field dilute coverage: {(1 - m) / 2:.4f}")
print(f"mean-field dense coverage: {(1 + m) / 2:.4f}")
print(f"K at process temperature: {K_T:.5f}")
print(f"K* at process temperature: {dual(K_T):.5f}")
print(f"exact correlation length: {1 / inverse_xi:.3f} sites")
print(f"exact correlation length: {spacing / inverse_xi:.3f} nm")
print(f"neighbour correlation at process temperature: {corr_T:.4f}")
print(f"filled-neighbour probability there: {(1 + corr_T) / 2:.4f}")
print(f"cooled-layer temperature: {T_cold:.1f} K")
print(f"K and K* when cooled: {K_cold:.5f} {dual(K_cold):.5f}")
print(f"boundary free energy when cooled: {1000 * edge:.3f} meV/site")
print(f"boundary free energy when cooled: {1000 * edge / spacing:.3f} meV/nm")
print(f"assumed diagonal attraction over w: {ratio:.2f}")
print(f"critical temperature with diagonal attraction: {T_diag:.1f} K")
print(f"diagonal ratio critical at process temperature: {ratio_flip:.3f}")
print(f"assumed dipole moment: {dipole:.1f} D")
print(f"nearest-neighbour dipole repulsion: {1000 * u_dip:.3f} meV")
print(f"dipole lattice sum beyond nearest neighbours: {tail:.3f}")
print(f"mean-field uniform-phase separation, dipole tail: {T_dip:.1f} K")
print(f"assumed site-energy standard deviation: {1000 * spread:.1f} meV")
print(f"mean-field critical temperature, disorder: {kT_dis / k_eV:.1f} K")
print(f"assumed hop attempt rate: {attempt:.1e} 1/s")
print(f"assumed hop barrier: {barrier:.2f} eV")
print(f"assumed purge time: {purge:.1f} s")
print(f"hops per purge, isolated fragment: {hops_free:.3e}")
print(f"hops per purge, two bonds to break: {hops_bound:.3e}")
print(f"rms reach, isolated fragment: {reach_free:.1f} nm")
print(f"uncorrelated-hop reach, two bonds to break: {reach_bound:.1f} nm")
print("verified")
```

Running it gives:

```
mean-field order 2theta-1 at kT/w=0.99: 0.173
mean-field order 2theta-1 at kT/w=1.01: 0.000
equal-coupling order at kT/w=0.98: 0.245
equal-coupling order at kT/w=1.02: 0.000
exact critical coupling K: 0.44069
exact critical kT/w: 0.56730
mean-field over exact critical temperature: 1.7627
critical kT/w from gap crossing, L=8,10: 0.56792
largest distance of zeros from unit circle: 2.9e-14
critical neighbour correlation <ss'>: 0.70711
critical filled-neighbour probability: 0.8536
attraction w: 50.0 meV
site spacing: 0.50 nm
process temperature: 473.15 K
process kT: 40.773 meV
process kT/w: 0.8155
mean-field critical temperature: 580.2 K
exact critical temperature: 329.2 K
exact critical temperature: 56.0 deg C
mean-field m at process temperature: 0.6873
mean-field dilute coverage: 0.1563
mean-field dense coverage: 0.8437
K at process temperature: 0.30658
K* at process temperature: 0.60647
exact correlation length: 1.667 sites
exact correlation length: 0.834 nm
neighbour correlation at process temperature: 0.3628
filled-neighbour probability there: 0.6814
cooled-layer temperature: 300.0 K
K and K* when cooled: 0.48352 0.40030
boundary free energy when cooled: 4.303 meV/site
boundary free energy when cooled: 8.606 meV/nm
assumed diagonal attraction over w: 0.10
critical temperature with diagonal attraction: 375.4 K
diagonal ratio critical at process temperature: 0.319
assumed dipole moment: 1.0 D
nearest-neighbour dipole repulsion: 4.993 meV
dipole lattice sum beyond nearest neighbours: 5.034
mean-field uniform-phase separation, dipole tail: 507.3 K
assumed site-energy standard deviation: 30.0 meV
mean-field critical temperature, disorder: 527.8 K
assumed hop attempt rate: 1.0e+13 1/s
assumed hop barrier: 0.90 eV
assumed purge time: 5.0 s
hops per purge, isolated fragment: 1.296e+04
hops per purge, two bonds to break: 1.115e+03
rms reach, isolated fragment: 56.9 nm
uncorrelated-hop reach, two bonds to break: 16.7 nm
verified
```
